# First-Order Mean Projected Range of Implanted Ions: Choosing the Deflection Setting: test program

```python
# Result under test: the mean projected range Rp(E) of an implanted ion obeys
#     S dRp/dE = 1 - mu*Sn/(2E) * Rp ,   Rp(E_stop) = 0 ,
# when nuclear deflections come from soft collisions.
# mu = target mass / ion mass, Sn and Se = nuclear and electronic stopping,
# S = Sn + Se.  Energies in eV, lengths in nm, stopping in eV/nm.
# s2 = sin^2(half the centre-of-mass angle); T = gamma*E*s2 is the energy transfer.
# eps = reduced energy, b = impact parameter / screening length.
# The independent reference is a Monte Carlo of flights and binary collisions.
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

BOHR = const.physical_constants["Bohr radius"][0] * 1e9
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # e^2 in eV nm
V0 = const.alpha * const.c
E_PER_U = 0.5 * const.atomic_mass * V0**2 / const.e         # eV per u at Bohr speed
Z_SI, M_SI, LATTICE = 14, 28.086, 0.5431
DENSITY = 8 / LATTICE**3
FLIGHT = DENSITY ** (-1 / 3)                               # mean free flight
P_MAX = 1 / np.sqrt(np.pi * DENSITY * FLIGHT)
E0, E_STOP = 1.0e5, 50.0


def universal_screening(x):
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.2016 * x))


def scatter_s2(eps, b, screening):
    """sin^2(theta/2) from the classical scattering integral."""
    eps, b = np.broadcast_arrays(eps, b)
    low = b.astype(float).copy()
    high = 1.01 * (1 / eps + np.sqrt(1 / eps**2 + 4 * b**2)) / 2
    for _ in range(80):
        mid = 0.5 * (low + high)
        outside = mid**2 - mid * screening(mid) / eps - b**2 > 0
        high = np.where(outside, mid, high)
        low = np.where(outside, low, mid)
    r0 = high
    theta = np.zeros_like(r0)
    nodes, weights = np.polynomial.legendre.leggauss(64)
    for x, w in zip(nodes, weights):
        angle = np.pi / 4 * (x + 1)
        u = np.sin(angle)
        g = 1 - screening(r0 / u) * u / (r0 * eps) - (b * u / r0) ** 2
        theta += np.pi / 2 * w * (1 - b / r0 * np.cos(angle)
                                  / np.sqrt(np.maximum(g, 1e-30)))
    return np.sin(theta / 2) ** 2


LOG_EPS = np.linspace(np.log(1e-4), np.log(20), 140)
LOG_B = np.linspace(np.log(1e-3), np.log(30), 220)
TABLE = np.log(np.maximum(scatter_s2(np.exp(LOG_EPS)[:, None],
               np.exp(LOG_B)[None, :], universal_screening), 1e-30)).ravel()


def lookup_s2(eps, b):
    """Bilinear interpolation of log(s2) in log(eps), log(b)."""
    x = (np.log(eps) - LOG_EPS[0]) / (LOG_EPS[1] - LOG_EPS[0])
    y = (np.log(b) - LOG_B[0]) / (LOG_B[1] - LOG_B[0])
    x = np.clip(x, 0, LOG_EPS.size - 1.000001)
    y = np.clip(y, 0, LOG_B.size - 1.000001)
    i, j = x.astype(int), y.astype(int)
    fx, fy = x - i, y - j
    k = i * LOG_B.size + j
    n = LOG_B.size
    value = ((1 - fx) * ((1 - fy) * TABLE[k] + fy * TABLE[k + 1])
             + fx * ((1 - fy) * TABLE[k + n] + fy * TABLE[k + n + 1]))
    return np.minimum(np.exp(value), 1.0)


def universal_sn(eps):
    """Fitted reduced nuclear stopping, for eps below 30."""
    return np.log(1 + 1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * np.sqrt(eps)))


def make_ion(name, z, mass):
    mu = M_SI / mass
    a = 0.8854 * BOHR / (z**0.23 + Z_SI**0.23)
    unit = z * Z_SI * E2 * (mass + M_SI) / (a * M_SI)       # E / eps
    k = (8 * np.pi * E2 * BOHR * DENSITY * z ** (7 / 6) * Z_SI
         / (z ** (2 / 3) + Z_SI ** (2 / 3)) ** 1.5 / np.sqrt(mass * E_PER_U))
    return SimpleNamespace(name=name, z=z, mass=mass, mu=mu, a=a, unit=unit,
                           gamma=4 * mu / (1 + mu) ** 2, k=k)


def cos_lab(t, mu):
    return (1 - (1 + mu) * t / 2) / np.sqrt(1 - t)


def nuclear(ion, energy):
    return (DENSITY * np.pi * ion.a**2 * ion.gamma * ion.unit
            * universal_sn(energy / ion.unit))


def electronic(ion, energy):
    return ion.k * np.sqrt(energy)


def march(energy, stopping, loss_rate):
    """Trapezoidal march for stopping*dR/dE = 1 - loss_rate*R."""
    source, damping = 1 / stopping, loss_rate / stopping
    r = np.zeros_like(energy)
    for i in range(len(energy) - 1):
        h = energy[i + 1] - energy[i]
        r[i + 1] = ((r[i] * (1 - h * damping[i] / 2)
                     + h * (source[i] + source[i + 1]) / 2)
                    / (1 + h * damping[i + 1] / 2))
    return r


def first_order(ion, top=E0, steps=400, scale=1.0, stop=E_STOP):
    energy = np.geomspace(stop, top, steps + 1)
    sn = nuclear(ion, energy)
    total = sn + scale * electronic(ion, energy)
    return energy, march(energy, total, ion.mu * sn / (2 * energy))


def collision_averages(ion, energy, cap=1.0):
    """Nuclear stopping, exact deflection rate and cosine-weighted stopping."""
    edges = np.linspace(np.log(1e-3), np.log(P_MAX / ion.a), 2001)
    b = np.exp(0.5 * (edges[1:] + edges[:-1]))
    weight = DENSITY * 2 * np.pi * ion.a**2 * b**2 * (edges[1] - edges[0])
    s2 = lookup_s2(energy[:, None] / ion.unit, b[None, :])
    s2 = np.where(s2 > cap, 0.0, s2)
    t = ion.gamma * s2
    c = cos_lab(t, ion.mu)
    return energy * (t @ weight), (1 - c) @ weight, energy * ((c * t) @ weight)


def monte_carlo(ion, count, seed, cap=1.0):
    """Final depths, crossing of the entry plane, cosine at half energy."""
    rng = np.random.default_rng(seed)
    depth, crossed = np.zeros(count), np.zeros(count, bool)
    half_cos = np.full(count, np.nan)
    index = np.arange(count)
    energy, c, z = np.full(count, E0), np.ones(count), np.zeros(count)
    b_max = P_MAX / ion.a
    while index.size:
        n = index.size
        path = FLIGHT * rng.exponential(size=n)
        z = z + c * path
        crossed[index[z < 0]] = True
        energy = np.maximum(energy - electronic(ion, energy) * path, 1.0)
        b = np.maximum(b_max * np.sqrt(rng.random(n)), 1e-3)
        s2 = lookup_s2(energy / ion.unit, b)
        if cap < 1:
            s2 = np.where(s2 > cap, 0.0, s2)
        t = ion.gamma * s2
        cp = np.clip(cos_lab(t, ion.mu), -1, 1)
        c = c * cp + (np.sqrt(np.maximum((1 - c * c) * (1 - cp * cp), 0))
                      * np.cos(2 * np.pi * rng.random(n)))
        c = np.clip(c, -1, 1)
        energy = energy * (1 - t)
        new = (energy < E0 / 2) & np.isnan(half_cos[index])
        half_cos[index[new]] = c[new]
        done = energy < E_STOP
        if done.any():
            depth[index[done]] = z[done]
            keep = ~done
            index, energy, c, z = index[keep], energy[keep], c[keep], z[keep]
    return depth, crossed, half_cos


arsenic = make_ion("As", 33, 74.922)
phosphorus = make_ion("P", 15, 30.974)
boron = make_ion("B", 5, 11.009)
ion = phosphorus

# Kinematics: energy form of the laboratory angle against velocity addition.
theta = np.linspace(0.01, 3.0, 50)
for test_ion in (arsenic, phosphorus, boron):
    m = test_ion.mu
    vector_form = (1 + m * np.cos(theta)) / np.sqrt(1 + 2 * m * np.cos(theta) + m * m)
    t = test_ion.gamma * np.sin(theta / 2) ** 2
    assert np.allclose(cos_lab(t, m), vector_form, atol=1e-10)
    t_soft = test_ion.gamma * 1e-5
    assert abs((1 - cos_lab(t_soft, m)) / (m * t_soft / 2) - 1) < 1e-3
m_small, s_hard = 1e-3, 0.6
t = 4 * m_small / (1 + m_small) ** 2 * s_hard
assert abs((1 - cos_lab(t, m_small)) / (m_small * t / 2) - (1 - s_hard)) < 0.01

# Soft collisions of equal fractional loss, summed one by one.
t = 1e-4
n = np.arange(300000)
explicit_sum = np.sum(t * ((1 - t) * cos_lab(t, ion.mu)) ** n)
assert abs(explicit_sum * (1 + ion.mu / 2) - 1) < 1e-3
grid = np.geomspace(1e-3, 1e5, 4000)
constant_case = march(grid, np.ones_like(grid), ion.mu / (2 * grid))[-1]
assert abs(constant_case / 1e5 * (1 + ion.mu / 2) - 1) < 1e-4


# Full transport balance for the cross section T^(-3/2), Rp linear in E.
def power_law_ratio(mu):
    gamma = 4 * mu / (1 + mu) ** 2

    def integrand(x):
        t = gamma * x * x
        return (1 - (1 - t) * cos_lab(t, mu)) / t
    return quad(integrand, 1e-4, 1 - 1e-12)[0] + 1e-4 * (1 + mu / 2)


slope = (power_law_ratio(0.01) - 1) / 0.01
assert abs(slope - 1 / 3) < 0.02

# Scattering integral against Rutherford, fitted stopping against integral.
b_test = np.array([0.01, 0.1, 1.0, 5.0])
for eps in (0.1, 1.0, 10.0):
    coulomb = scatter_s2(eps, b_test, lambda x: np.ones_like(x))
    assert np.allclose(coulomb, 1 / (1 + (2 * eps * b_test) ** 2), rtol=1e-5)
edges = np.linspace(np.log(1e-3), np.log(30), 4001)
b_mid = np.exp(0.5 * (edges[1:] + edges[:-1]))
eps_test = np.array([0.01, 0.03, 0.1, 0.3, 1.0, 3.0, 10.0])
sn_integral = eps_test * (lookup_s2(eps_test[:, None], b_mid[None, :])
                          @ (2 * b_mid**2 * (edges[1] - edges[0])))
fit_error = np.max(np.abs(universal_sn(eps_test) / sn_integral - 1))
assert fit_error < 0.10          # the universal fit is good to some percent

# March against an adaptive solver and against the integrating-factor formula.
def slope_function(energy, r):
    sn = nuclear(ion, energy)
    return (1 - ion.mu * sn / (2 * energy) * r) / (sn + electronic(ion, energy))


reference = solve_ivp(slope_function, (E_STOP, E0), [0.0], method="DOP853",
                      rtol=1e-11, atol=1e-11).y[0, -1]


def exponent_density(log_e):
    sn = nuclear(ion, np.exp(log_e))
    return ion.mu * sn / (2 * (sn + electronic(ion, np.exp(log_e))))


def mean_cosine(energy):
    return np.exp(-quad(exponent_density, np.log(energy), np.log(E0))[0])


def range_density(log_e):
    energy = np.exp(log_e)
    return energy * mean_cosine(energy) / (nuclear(ion, energy) + electronic(ion, energy))


formula_range = quad(range_density, np.log(E_STOP), np.log(E0), epsrel=1e-8)[0]
assert abs(formula_range / reference - 1) < 1e-6
marched = {s: first_order(ion, steps=s)[1][-1] for s in (25, 50, 100, 400)}
order_ratio = (marched[50] - reference) / (marched[100] - reference)
assert 3.5 < order_ratio < 4.5 and abs(marched[400] / reference - 1) < 1e-3

# Soft collisions only: Monte Carlo must reproduce the first-order theory.
CAP = 0.05
fine = np.geomspace(E_STOP, E0, 301)
sn_soft = collision_averages(ion, fine, CAP)[0]
s_soft = sn_soft + electronic(ion, fine)
soft_theory = march(fine, s_soft, ion.mu * sn_soft / (2 * fine))[-1]
upper = np.geomspace(E0 / 2, E0, 101)
sn_up = collision_averages(ion, upper, CAP)[0]
b_up = ion.mu * sn_up / (2 * upper * (sn_up + electronic(ion, upper)))
soft_cos = np.exp(-np.sum((b_up[1:] + b_up[:-1]) / 2 * np.diff(upper)))
soft_depth, _, soft_half = monte_carlo(ion, 4000, 11, CAP)
soft_error = soft_depth.std() / np.sqrt(soft_depth.size)
assert abs(soft_depth.mean() - soft_theory) < 0.02 * soft_theory + 3 * soft_error
assert abs(soft_half.mean() - soft_cos) < 0.02

# All collisions: size of the first-order error and its cause.
results = []
for number, item in enumerate((arsenic, phosphorus, boron)):
    sn, deflection, sn_cos = collision_averages(item, fine)
    se = electronic(item, fine)
    same_law = march(fine, sn + se, item.mu * sn / (2 * fine))[-1]
    exact_angle = march(fine, sn_cos + se, deflection)[-1]
    depth, crossed, _ = monte_carlo(item, 4000, 21 + number)
    error = depth.std() / np.sqrt(depth.size)
    fitted = first_order(item)[1][-1]
    assert same_law < depth.mean()
    assert abs(exact_angle - depth.mean()) < abs(same_law - depth.mean())
    assert abs(exact_angle / depth.mean() - 1) < 0.05
    assert abs(fitted / same_law - 1) < 0.05
    results.append((item, fitted, same_law, exact_angle, depth, crossed, error))

print(f"Si density {DENSITY:.2f} nm^-3; mean flight {FLIGHT:.4f} nm; p_max {P_MAX:.4f} nm")
print(f"Ion energy {E0/1e3:.0f} keV; stopping cutoff {E_STOP:.0f} eV")
print(f"P: Z {ion.z}, mass {ion.mass:.3f} u; Si mass {M_SI:.3f} u")
print(f"P: mu {ion.mu:.4f}, gamma {ion.gamma:.4f}, screening length {ion.a:.5f} nm")
print(f"P: E/eps {ion.unit/1e3:.3f} keV; eps at 100 keV {E0/ion.unit:.4f}")
print(f"P: Se/sqrt(E) {ion.k:.4f} eV^0.5/nm")
print("P: E keV | Sn eV/nm | Se eV/nm | path nm | Rp nm | path/Rp")
for energy in (1e4, 3e4, 1e5):
    g, r = first_order(ion, top=energy)
    path = march(g, nuclear(ion, g) + electronic(ion, g), np.zeros_like(g))[-1]
    print(f"  {energy/1e3:.0f} | {nuclear(ion, energy):.1f} | {electronic(ion, energy):.1f}"
          f" | {path:.2f} | {r[-1]:.2f} | {path/r[-1]:.4f}")
rate = ion.mu * nuclear(ion, E0) / (2 * E0)
print(f"P: forward-progress loss rate at 100 keV {rate:.6f} nm^-1")
print(f"P: first-order mean cosine at 50 keV {mean_cosine(E0/2):.4f}")
g, r = first_order(ion, steps=25)
print("Last step of 25-step march: E eV | A nm/eV | B 1/eV | R nm")
for i in (24, 25):
    sn = nuclear(ion, g[i])
    total = sn + electronic(ion, g[i])
    print(f"  {g[i]:.2f} | {1/total:.7e} | {ion.mu*sn/(2*g[i]*total):.7e} | {r[i]:.4f}")
print("P: Rp nm by steps: " + ", ".join(f"{s}: {v:.4f}" for s, v in marched.items()))
print(f"P: adaptive solver {reference:.4f} nm; integral formula {formula_range:.4f} nm")
print(f"March error ratio, 50 to 100 steps {order_ratio:.3f}")
print(f"Constant Sn, no Se, P: path/Rp first order {1+ion.mu/2:.4f}")
print(f"T^(-3/2) law, P: full path/Rp {power_law_ratio(ion.mu):.4f}")
print(f"T^(-3/2) law: (path/Rp - 1)/mu at mu=0.01 {slope:.4f}")
print(f"Largest error of fitted Sn, eps 0.01 to 10: {100*fit_error:.2f} %")
print(f"Soft only (s2<{CAP}), P: theory {soft_theory:.2f} nm,"
      f" MC {soft_depth.mean():.2f} +- {soft_error:.2f} nm")
print(f"Soft only, cosine at 50 keV: theory {soft_cos:.4f}, MC {soft_half.mean():.4f}")
print("Ranges in nm at 100 keV, all collisions:")
print("ion | mu | first order, fitted Sn | same, integral Sn | exact angle | MC +- error")
for item, fitted, same, exact, depth, crossed, error in results:
    print(f"  {item.name} | {item.mu:.3f} | {fitted:.2f} | {same:.2f} | {exact:.2f}"
          f" | {depth.mean():.2f} +- {error:.2f}")
print("ion | first order vs MC mean % (integral Sn) | exact angle vs MC mean % | MC spread nm")
for item, fitted, same, exact, depth, crossed, error in results:
    print(f"  {item.name} | {100*(same/depth.mean()-1):.2f} |"
          f" {100*(exact/depth.mean()-1):.2f} | {depth.std():.1f}")
print("ion | Rp nm with Se x 1.2 | crossed entry plane % | mean depth of others nm")
for item, fitted, same, exact, depth, crossed, error in results:
    print(f"  {item.name} | {first_order(item, scale=1.2)[1][-1]:.2f} |"
          f" {100*crossed.mean():.2f} | {depth[~crossed].mean():.2f}")
print(f"B: Rp with trial Se x 1.6: {first_order(boron, scale=1.6)[1][-1]:.2f} nm")
low_cut = first_order(ion, stop=5.0, steps=800)[1][-1]
print(f"P: Rp change for cutoff 5 eV instead of 50 eV: {low_cut-reference:.3f} nm")
psi1 = np.sqrt(2 * ion.z * Z_SI * E2 / (E0 * LATTICE))
psi2 = np.sqrt(np.sqrt(3) * ion.a * psi1 / (np.sqrt(2) * LATTICE))
print(f"P: estimated <100> channelling angle {np.degrees(psi2):.2f} degrees")
print("verified")
```

Printed output:

```
Si density 49.94 nm^-3; mean flight 0.2716 nm; p_max 0.1532 nm
Ion energy 100 keV; stopping cutoff 50 eV
P: Z 15, mass 30.974 u; Si mass 28.086 u
P: mu 0.9068, gamma 0.9976, screening length 0.01267 nm
P: E/eps 50.203 keV; eps at 100 keV 1.9919
P: Se/sqrt(E) 0.8776 eV^0.5/nm
P: E keV | Sn eV/nm | Se eV/nm | path nm | Rp nm | path/Rp
  10 | 435.1 | 87.8 | 25.03 | 16.34 | 1.5320
  30 | 429.9 | 152.0 | 60.65 | 41.52 | 1.4606
  100 | 326.8 | 277.5 | 178.17 | 132.35 | 1.3462
P: forward-progress loss rate at 100 keV 0.001482 nm^-1
P: first-order mean cosine at 50 keV 0.8261
Last step of 25-step march: E eV | A nm/eV | B 1/eV | R nm
  73783.42 | 1.6712424e-03 | 3.6966134e-06 | 97.7304
  100000.00 | 1.6547821e-03 | 2.4516365e-06 | 132.3402
P: Rp nm by steps: 25: 132.3402, 50: 132.3442, 100: 132.3453, 400: 132.3456
P: adaptive solver 132.3456 nm; integral formula 132.3456 nm
March error ratio, 50 to 100 steps 3.947
Constant Sn, no Se, P: path/Rp first order 1.4534
T^(-3/2) law, P: full path/Rp 1.3200
T^(-3/2) law: (path/Rp - 1)/mu at mu=0.01 0.3333
Largest error of fitted Sn, eps 0.01 to 10: 3.54 %
Soft only (s2<0.05), P: theory 340.38 nm, MC 340.97 +- 0.94 nm
Soft only, cosine at 50 keV: theory 0.9080, MC 0.9087
Ranges in nm at 100 keV, all collisions:
ion | mu | first order, fitted Sn | same, integral Sn | exact angle | MC +- error
  As | 0.375 | 65.65 | 65.87 | 69.72 | 67.92 +- 0.38
  P | 0.907 | 132.35 | 132.86 | 140.76 | 139.61 +- 0.81
  B | 2.551 | 398.70 | 395.85 | 406.99 | 409.53 +- 1.78
ion | first order vs MC mean % (integral Sn) | exact angle vs MC mean % | MC spread nm
  As | -3.02 | 2.66 | 23.7
  P | -4.84 | 0.82 | 51.0
  B | -3.34 | -0.62 | 112.3
ion | Rp nm with Se x 1.2 | crossed entry plane % | mean depth of others nm
  As | 64.20 | 0.00 | 67.92
  P | 125.91 | 0.20 | 139.91
  B | 358.23 | 0.50 | 411.72
B: Rp with trial Se x 1.6: 299.51 nm
P: Rp change for cutoff 5 eV instead of 50 eV: 0.036 nm
P: estimated <100> channelling angle 3.15 degrees
verified
```
